# Exact Confidence Intervals for the Weibull Slope from Complete Samples: a numerical check

```python
# Result under test: for n complete Weibull lifetimes with
#   F(t) = 1 - exp(-(t/eta)**beta),
# the maximum-likelihood slope b has a ratio u = b/beta whose law depends
# only on n. Quantiles q_lo, q_hi of u give the exact confidence interval
# b/q_hi <= beta <= b/q_lo.
# Symbols: eta = scale (s), beta = true slope, E = unit exponential variate,
# M = number of simulated ratios in a table row.
import numpy as np
from scipy import constants, integrate, optimize, stats

rng = np.random.default_rng(20)


def slope_mle(log_times, failed=None):
    """Slope for each row; 'failed' marks failures if a test was stopped."""
    y = log_times - log_times.max(axis=1, keepdims=True)
    if failed is None:
        mean_failed = y.mean(axis=1)
    else:
        mean_failed = (y * failed).sum(axis=1) / failed.sum(axis=1)
    low, high = np.zeros(len(y)), -mean_failed
    inverse = 0.8 * high                       # inverse slope, bracketed
    for _ in range(200):
        weight = np.exp(y / inverse[:, None])
        weight /= weight.sum(axis=1, keepdims=True)
        mean = (weight * y).sum(axis=1)
        variance = (weight * y * y).sum(axis=1) - mean**2
        residual = inverse - (mean - mean_failed)
        low = np.where(residual < 0, inverse, low)
        high = np.where(residual >= 0, inverse, high)
        new = inverse - residual / (1 + variance / inverse**2)
        outside = (new < low) | (new > high)
        new = np.where(outside, 0.5 * (low + high), new)
        converged = np.max(np.abs(new - inverse) / inverse) < 1e-9
        inverse = new
        if converged:
            return 1 / inverse
    raise RuntimeError("slope equation did not converge")


# Direct two-parameter likelihood maximization against the pivot equation.
unit_sample = rng.exponential(size=12)
pivot_root = slope_mle(np.log(unit_sample)[None, :])[0]
print(f"Pivot equation, one sample of 12: u = {pivot_root:.5f}")
for beta, eta in [(0.8, 5.0), (1.5, 40.0), (3.0, 300.0)]:
    times = stats.weibull_min.isf(np.exp(-unit_sample), beta, scale=eta)

    def negative_loglik(p):
        return -stats.weibull_min.logpdf(
            times, np.exp(p[0]), scale=np.exp(p[1])).sum()

    fit = optimize.minimize(
        negative_loglik, [0.0, np.log(times.mean())], method="Nelder-Mead",
        options=dict(xatol=1e-8, fatol=1e-10, maxiter=2000))
    direct_ratio = np.exp(fit.x[0]) / beta
    assert abs(direct_ratio / pivot_root - 1) < 1e-5
    print(f"  direct fit, beta={beta}, eta={eta:.0f} s:"
          f" b/beta = {direct_ratio:.5f}")

# The likelihood maximized over the scale has a single peak in the slope.
slopes = np.geomspace(0.05, 60, 600)
profile = np.array([stats.weibull_min.logpdf(
    times, b, scale=np.mean(times**b)**(1 / b)).sum() for b in slopes])
rising = np.diff(profile) > 0
assert rising[0] and not rising[-1]
assert np.count_nonzero(rising[1:] != rising[:-1]) == 1

# Simulated table; order statistics serve as the 95% limits.
M, k_lo, k_hi = 39999, 1000, 39000
level = (k_hi - k_lo) / (M + 1)
table = {}
for n in (2, 3, 5, 10, 20, 50):
    table[n] = np.sort(slope_mle(np.log(rng.exponential(size=(M, n)))))
print(f"Table: M = {M}, ranks {k_lo} and {k_hi}, level {level:.3f}")
print("  n    q_lo   median    q_hi    mean   1/q_hi  1/q_lo")
for n in (5, 10, 20, 50):
    u = table[n]
    a, b = u[k_lo - 1], u[k_hi - 1]
    print(f" {n:2d}  {a:6.3f}  {u[M // 2]:6.3f}  {b:6.3f}"
          f"  {u.mean():6.3f}  {1 / b:6.3f}  {1 / a:6.3f}")

# Two lifetimes: closed distribution.
c = optimize.brentq(lambda z: z * np.tanh(z) - 1, 0.5, 2)


def cdf_two(x):
    return 1 - np.tanh(c / x)


assert stats.kstest(table[2], cdf_two).pvalue > 1e-4
exact_two = [c / np.arctanh(1 - p) for p in (0.025, 0.5, 0.975)]
print(f"n=2: c = {c:.6f}; exact 2.5%, 50%, 97.5% quantiles:"
      f" {exact_two[0]:.4f}, {exact_two[1]:.4f}, {exact_two[2]:.3f}")

# Three lifetimes: integrate the joint density of the log gaps.
nodes, node_weights = np.polynomial.legendre.leggauss(30)
middle = 0.5 * (nodes + 1)                     # middle point, range set to 1
shape_slope = slope_mle(np.column_stack(
    [np.zeros(30), middle, np.ones(30)]))
for x in (1.5, 3.0):
    probability = 0.0
    for w, kappa, weight in zip(middle, shape_slope, node_weights / 2):
        start = kappa / x
        inner = integrate.quad(
            lambda r: 12 * r * np.exp((w - 2) * r)
            / (1 + np.exp((w - 1) * r) + np.exp(-r))**3,
            start, start + 60, limit=200)[0]
        probability += weight * inner
    simulated = np.mean(table[3] <= x)
    assert abs(probability - simulated) < 4.5 * np.sqrt(0.25 / M)
    print(f"n=3: P(u <= {x}) integral {probability:.4f},"
          f" simulation {simulated:.4f}")

# Fresh Weibull samples: same law and correct coverage at any parameters.
trials = 20000
for n in (5, 20):
    q_lo, q_hi = table[n][k_lo - 1], table[n][k_hi - 1]
    for beta, eta in [(1.0, 1.0), (3.0, 300.0)]:
        fitted = slope_mle(np.log(eta * rng.weibull(beta, (trials, n))))
        assert stats.ks_2samp(fitted / beta, table[n]).pvalue > 1e-4
        coverage = np.mean((fitted / q_hi <= beta) & (beta <= fitted / q_lo))
        sigma = np.sqrt(level * (1 - level) * (1 / trials + 1 / M))
        assert abs(coverage - level) < 4.5 * sigma
        print(f"Coverage n={n}, beta={beta:.0f}, eta={eta:.0f} s:"
              f" {coverage:.4f}")

# Finite-table theorem, tested with very short tables and the exact n=2 law.
short, repeats = 39, 5000
small = slope_mle(np.log(rng.exponential(size=(short * repeats, 2))))
small = np.sort(small.reshape(repeats, short), axis=1)
rank_cover = cdf_two(small[:, -1]) - cdf_two(small[:, 0])
limits = np.quantile(small, [0.025, 0.975], axis=1)
plain_cover = np.mean(cdf_two(limits[1]) - cdf_two(limits[0]))
p_short = (short - 1) / (short + 1)
sd_short = np.sqrt(p_short * (1 - p_short) / (short + 2))
assert abs(rank_cover.mean() - p_short) < 4.5 * sd_short / np.sqrt(repeats)
assert abs(rank_cover.std() / sd_short - 1) < 0.1
assert plain_cover < p_short - 0.02
print(f"Short table M={short}: mean coverage {rank_cover.mean():.4f},"
      f" theory {p_short:.4f}")
print(f"  scatter {rank_cover.std():.4f}, theory {sd_short:.4f};"
      f" interpolated percentiles cover {plain_cover:.4f}")
sd_table = np.sqrt(level * (1 - level) / (M + 2))
print(f"Coverage scatter of the main table: {sd_table:.5f}")

# Large-sample limit by quadrature and by simulation.
g = np.euler_gamma


def expect(function):
    def integrand(e):
        return function(e) * np.exp(-e)
    return (integrate.quad(integrand, 0, 1, limit=200)[0]
            + integrate.quad(integrand, 1, 60, limit=200)[0])


score_variance = expect(
    lambda e: (g + np.log(e) - e * np.log(e) + (1 - g) * e)**2)
log_mean = expect(lambda e: e * np.log(e))
equation_slope = 1 + expect(lambda e: e * np.log(e)**2) - log_mean**2
assert abs(score_variance - np.pi**2 / 6) < 1e-6
assert abs(equation_slope - np.pi**2 / 6) < 1e-6
large = slope_mle(np.log(rng.exponential(size=(4000, 400))))
scaled_variance = 400 * large.var()
limit_variance = 6 / np.pi**2
assert abs(scaled_variance / limit_variance - 1) < 0.12
print(f"Score variance {score_variance:.5f},"
      f" equation slope {equation_slope:.5f}")
print(f"n Var(u): {scaled_variance:.4f} at n=400, limit {limit_variance:.4f}")

# A test stopped at a fixed time loses the parameter-free property.
n = 20
q_lo, q_hi = table[n][k_lo - 1], table[n][k_hi - 1]
stopped = []
for beta in (1.0, 3.0):
    relative_times = rng.weibull(beta, (trials, n))
    failed = relative_times < 0.8
    usable = failed.any(axis=1)                # no failure: no estimate
    ratio = slope_mle(np.log(np.minimum(relative_times, 0.8))[usable],
                      failed[usable]) / beta
    stopped.append(ratio)
    inside = np.mean((ratio >= q_lo) & (ratio <= q_hi))
    print(f"Stop at 0.8 eta, n=20, beta={beta:.0f}: 97.5% quantile"
          f" {np.quantile(ratio, 0.975):.3f}, table covers {inside:.3f}")
assert stats.ks_2samp(*stopped).pvalue < 1e-6

# Worked example: breakdown times of twenty oxide capacitors.
beta, eta = 3.0, 300.0
thickness_nm, voltage, temperature = 5.0, 5.5, 398.0
field = voltage / thickness_nm * 10            # V/nm to MV/cm
data = np.sort(np.round(eta * rng.weibull(beta, n), 1))
estimate = slope_mle(np.log(data)[None, :])[0]
scale = np.mean(data**estimate)**(1 / estimate)
lower, upper = estimate / q_hi, estimate / q_lo
corrected = estimate / table[n][M // 2]
half = stats.norm.ppf(0.975) * np.sqrt(limit_variance / n)
print(f"Example: {thickness_nm} nm SiO2, {voltage} V, {field:.1f} MV/cm,"
      f" {temperature:.0f} K, n={n}")
print(f"  simulated with beta={beta}, eta={eta:.0f} s; times in s:")
for row in data.reshape(2, 10):
    print("  " + " ".join(f"{t:.1f}" for t in row))
print(f"  slope b = {estimate:.3f}, scale = {scale:.1f} s,"
      f" median-corrected slope = {corrected:.3f}")
print(f"  95% interval for beta: {lower:.3f} to {upper:.3f}")
print(f"  normal interval: {estimate * (1 - half):.3f}"
      f" to {estimate * (1 + half):.3f}")
area_ratio, fraction = 1000.0, 1e-4
factors = [(-np.log1p(-fraction) / area_ratio)**(1 / b)
           for b in (estimate, lower, upper)]
print(f"  area ratio {area_ratio:.0f}, failure fraction {fraction:.0e}")
print(f"  lifetime factor {factors[0]:.2e},"
      f" interval {factors[1]:.2e} to {factors[2]:.2e}")

# Neglected effects, with common random variates for a clean comparison.
acceleration, thickness_sd = 2.5, 0.02         # per MV/cm; nm
activation, temperature_sd = 0.7, 0.5          # eV; K
defect_fraction, defect_factor = 0.01, 0.01
poll_interval = 1.0                            # s
boltzmann_ev = constants.k / constants.e
sd_thick = acceleration * field * thickness_sd / thickness_nm
sd_temp = activation * temperature_sd / (boltzmann_ev * temperature**2)
ideal = eta * rng.weibull(beta, (trials, n))
normal = rng.standard_normal((trials, n))
defective = rng.random((trials, n)) < defect_fraction
cases = {
    "ideal": ideal,
    "thickness": ideal * np.exp(sd_thick * normal),
    "temperature": ideal * np.exp(sd_temp * normal),
    "polling": np.ceil(ideal / poll_interval) * poll_interval,
    "defects": ideal * np.where(defective, defect_factor, 1.0),
}
print(f"Inputs: {acceleration} per MV/cm, thickness sd {thickness_sd} nm,"
      f" {activation} eV, temperature sd {temperature_sd} K")
print(f"  polling {poll_interval:.0f} s, defect fraction {defect_fraction},"
      f" defect lifetime factor {defect_factor}")
print(f"  sd of ln(eta): thickness {sd_thick:.4f}, temperature {sd_temp:.4f}")
covers, medians = {}, {}
for name, values in cases.items():
    ratio = slope_mle(np.log(values)) / beta
    covers[name] = np.mean((ratio >= q_lo) & (ratio <= q_hi))
    medians[name] = np.median(ratio)
    shift = 100 * (medians[name] / medians["ideal"] - 1)
    print(f"  {name}: coverage {covers[name]:.4f},"
          f" median slope shift {shift:+.2f} %")
others = [covers[k] for k in covers if k != "defects"]
assert covers["defects"] < min(others) - 0.03
assert medians["thickness"] < medians["ideal"]
touched = 1 - (1 - defect_fraction)**n
print(f"  chance of a defective capacitor among {n}: {touched:.3f}")

print("PASS")
```

It prints:

```
Pivot equation, one sample of 12: u = 1.50451
  direct fit, beta=0.8, eta=5 s: b/beta = 1.50451
  direct fit, beta=1.5, eta=40 s: b/beta = 1.50451
  direct fit, beta=3.0, eta=300 s: b/beta = 1.50451
Table: M = 39999, ranks 1000 and 39000, level 0.950
  n    q_lo   median    q_hi    mean   1/q_hi  1/q_lo
  5   0.620   1.246   3.470   1.447   0.288   1.613
 10   0.690   1.108   2.028   1.172   0.493   1.449
 20   0.756   1.049   1.550   1.076   0.645   1.323
 50   0.825   1.019   1.286   1.028   0.777   1.212
n=2: c = 1.199679; exact 2.5%, 50%, 97.5% quantiles: 0.5491, 2.1840, 47.977
n=3: P(u <= 1.5) integral 0.4928, simulation 0.4932
n=3: P(u <= 3.0) integral 0.8280, simulation 0.8298
Coverage n=5, beta=1, eta=1 s: 0.9465
Coverage n=5, beta=3, eta=300 s: 0.9509
Coverage n=20, beta=1, eta=1 s: 0.9462
Coverage n=20, beta=3, eta=300 s: 0.9483
Short table M=39: mean coverage 0.9497, theory 0.9500
  scatter 0.0350, theory 0.0340; interpolated percentiles cover 0.9069
Coverage scatter of the main table: 0.00109
Score variance 1.64493, equation slope 1.64493
n Var(u): 0.5930 at n=400, limit 0.6079
Stop at 0.8 eta, n=20, beta=1: 97.5% quantile 1.934, table covers 0.783
Stop at 0.8 eta, n=20, beta=3: 97.5% quantile 2.300, table covers 0.696
Example: 5.0 nm SiO2, 5.5 V, 11.0 MV/cm, 398 K, n=20
  simulated with beta=3.0, eta=300 s; times in s:
  150.1 159.7 160.2 175.2 190.2 206.3 210.0 212.3 222.3 232.6
  245.0 268.6 279.7 280.7 286.0 326.0 343.9 369.6 406.2 416.5
  slope b = 3.492, scale = 286.0 s, median-corrected slope = 3.327
  95% interval for beta: 2.253 to 4.621
  normal interval: 2.299 to 4.685
  area ratio 1000, failure fraction 1e-04
  lifetime factor 9.89e-03, interval 7.82e-04 to 3.06e-02
Inputs: 2.5 per MV/cm, thickness sd 0.02 nm, 0.7 eV, temperature sd 0.5 K
  polling 1 s, defect fraction 0.01, defect lifetime factor 0.01
  sd of ln(eta): thickness 0.1100, temperature 0.0256
  ideal: coverage 0.9481, median slope shift +0.00 %
  thickness: coverage 0.9303, median slope shift -5.56 %
  temperature: coverage 0.9473, median slope shift -0.37 %
  polling: coverage 0.9482, median slope shift +0.20 %
  defects: coverage 0.8215, median slope shift -5.02 %
  chance of a defective capacitor among 20: 0.182
PASS
```
